# Fundamental gap and derivative discontinuity of the half-filled Hubbard dimer

**Question**

I am working on this exercise: solve the Hubbard dimer with two electrons exactly, show that its gap is $\sqrt{U^2+16t^2}-2t$, and subtract the Kohn-Sham gap $2t$ to get the derivative discontinuity.

For two electrons I took one state with an electron on each site and one state with both electrons on the same site. I coupled them by $-t$ and diagonalized the $2\times2$ matrix. That gives me $\sqrt{U^2+4t^2}$, so a factor of 4 is missing under the root. I also don't see where the separate $-2t$ comes from, because the distance between my two levels is just the square root.

The last part confuses me most. Why is the Kohn-Sham gap $2t$ whatever the value of $U$? And why is the difference between two gaps called a discontinuity? What is it that jumps?

**Answer**

Two things went wrong: there are more two-electron states than the two you used, and the gap asked for compares different electron numbers. I take the Hamiltonian to be

$$H=-t\sum_{\sigma}\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad t>0,\quad U\ge 0,$$

with the site energy as the zero of energy. Let $E(N)$ be the lowest energy with $N$ electrons.

**Which gap is meant**

The fundamental gap is the ionization energy minus the electron affinity of the two-electron system:

$$E_g=[E(1)-E(2)]-[E(2)-E(3)]=E(1)+E(3)-2E(2).$$

It is the cost of taking an electron from one dimer and putting it on another, distant one. The distance between two levels at fixed $N=2$ is a different quantity, a neutral excitation energy. So we need three ground-state energies. A common site energy $\varepsilon$ would add $N\varepsilon$ to each $E(N)$ and cancel, since $\varepsilon+3\varepsilon-2\cdot2\varepsilon=0$.

**One and three electrons**

One electron never meets another, so $U$ plays no part. In the basis of the two sites the matrix has zeros on the diagonal and $-t$ off it. Its eigenvalues are $\mp t$, and

$$E(1)=-t.$$

With three electrons, take two with spin up and one with spin down. The up electrons fill both sites, so the Pauli principle blocks their hopping. The down electron hops freely, with energies $\mp t$. Wherever it sits, it shares the site with an up electron, which costs $U$. The levels are $U\mp t$, and

$$E(3)=U-t.$$

**Two electrons: the missing factor**

If both spins are parallel, hopping is blocked and no site is doubly occupied, so the energy is 0. For opposite spins there are four states. I write the up operator first in each:

$$|a\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle,\quad |b\rangle=c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle,\quad |D_1\rangle=c^\dagger_{1\uparrow}c^\dagger_{1\downarrow}|0\rangle,\quad |D_2\rangle=c^\dagger_{2\uparrow}c^\dagger_{2\downarrow}|0\rangle.$$

This order removes the fermion signs. A hopping term such as $c^\dagger_{2\uparrow}c_{1\uparrow}$ contains two operators, so it commutes with any operator of the other spin, and it replaces $c^\dagger_{1\uparrow}$ by $c^\dagger_{2\uparrow}$ in place. Let $T$ be the sum of all hopping terms without the factor $-t$. Moving each electron in turn gives

$$T|a\rangle=T|b\rangle=|D_1\rangle+|D_2\rangle,\qquad T|D_1\rangle=T|D_2\rangle=|a\rangle+|b\rangle.$$

Each state is thus connected to two others, not to one. The differences decouple, because $T(|a\rangle-|b\rangle)=0$ and $T(|D_1\rangle-|D_2\rangle)=0$. The first has energy 0 and is the third member of the spin triplet; the second has energy $U$. There remain the normalized sums

$$|C\rangle=\frac{|a\rangle+|b\rangle}{\sqrt2},\qquad |I\rangle=\frac{|D_1\rangle+|D_2\rangle}{\sqrt2},$$

the covalent and the ionic singlet. For them

$$T|C\rangle=\frac{2\left(|D_1\rangle+|D_2\rangle\right)}{\sqrt2}=2|I\rangle,\qquad T|I\rangle=2|C\rangle.$$

The coupling is therefore $-2t$. Your $-t$ is the element between one covalent configuration and one ionic configuration, with the other two left out. The correct block is

$$\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E(E-U)-4t^2=0,\qquad E=\frac{U\pm R}{2},\qquad R=\sqrt{U^2+16t^2}.$$

Since $R>U$, the lower root is negative. It lies below the triplet at 0 and the other singlet at $U$, so

$$E(2)=\frac{U-R}{2}.$$

At $U=0$ this gives $-2t$, as it must for two independent electrons in an orbital of energy $-t$. Your version would give $-t$ there, which shows that it cannot be right.

The derivative of a ground-state energy with respect to a parameter is the expectation value of the derivative of $H$ (the Hellmann-Feynman theorem). Here $\partial H/\partial U$ counts doubly occupied sites, and its expectation value is the weight $w$ of the ionic state:

$$w=\frac{dE(2)}{dU}=\frac12\left(1-\frac UR\right).$$

It falls from $1/2$ at $U=0$ towards zero for large $U$, where the electrons avoid sharing a site.

**The fundamental gap**

Now insert the three energies:

$$E_g=-t+(U-t)-2\cdot\frac{U-R}{2}=-2t+U-U+R=\sqrt{U^2+16t^2}-2t.$$

The separate $-2t$ comes from the odd-electron systems: the electron in $E(1)$ and the down electron in $E(3)$ each gain $t$ by spreading over both sites.

**Why the Kohn-Sham gap is $2t$**

The Kohn-Sham dimer has noninteracting electrons on the same two sites with the same hopping $t$. Its site potentials are chosen to reproduce the exact occupations $n_1$ and $n_2$, which play the role of the density here.

In the exact two-electron ground state, $|C\rangle$ has one electron on each site, and $|I\rangle$ contains $|D_1\rangle$ and $|D_2\rangle$ with equal weight. Hence $n_1=n_2=1$ for every $U$.

Suppose the Kohn-Sham potentials differ by $d$, with $+d/2$ on site 1 and $-d/2$ on site 2. The orbital energies, measured from the average potential, follow from

$$\begin{pmatrix}d/2&-t\\-t&-d/2\end{pmatrix}\quad\Rightarrow\quad \epsilon_\mp=\mp\frac W2,\qquad W=\sqrt{4t^2+d^2}.$$

Two electrons in the lower orbital have energy $-W$. The potential enters their Hamiltonian as $\frac d2(n_1-n_2)$, so the same derivative theorem gives

$$\frac{n_1-n_2}{2}=\frac{d(-W)}{dd}=-\frac dW\quad\Rightarrow\quad n_1-n_2=-\frac{2d}{\sqrt{4t^2+d^2}}.$$

Equal occupations force $d=0$, and the orbital gap is $W=2t$. The interaction can shift both site potentials together, but a common shift leaves the gap unchanged.

This depends on the symmetry of the dimer. If the sites had different energies, the exact occupations would in general differ, $d$ would not vanish, and the Kohn-Sham gap would be larger than $2t$.

**What jumps**

To see a jump, let the average electron number $N$ pass through 2. At zero temperature a fractional $N$ describes a mixture of states with different integer electron numbers. The lowest mixture uses the two neighbouring integers if $E(N)$ is convex, that is, if its second differences are not negative. With $E(0)=0$ and $E(4)=2U$, they are

$$\begin{aligned}
N=1,\,3:&\quad \frac{U-R}{2}+2t\ \ge 0,\\
N=2:&\quad R-2t>0.
\end{aligned}$$

The first holds because $R^2=U^2+16t^2\le(U+4t)^2$ for $U\ge0$. For attractive $U$ it fails, and the argument below would have to be changed.

So $E(N)$ consists of straight segments. Its slopes just below and just above $N=2$ are

$$\mu_-=E(2)-E(1)=\frac{U-R}{2}+t,\qquad \mu_+=E(3)-E(2)=\frac{U+R}{2}-t,$$

and $\mu_+-\mu_-=R-2t=E_g$. The fundamental gap is the kink in the total energy.

Density-functional theory splits this energy as $E=T_s+E_H+E_{xc}$. There is no external potential term, because the site energy is zero. $T_s$ is the hopping energy of the Kohn-Sham electrons, and for the Hartree energy I use $E_H=\frac U2(n_1^2+n_2^2)$. The occupations stay equal, $n_1=n_2=N/2$, so both sites have the same Kohn-Sham potential

$$v_s=v_H+v_{xc},\qquad v_H=\frac{\partial E_H}{\partial n_i}=Un_i,\qquad v_{xc}=\frac{\partial E_{xc}}{\partial n_i}.$$

Adding $dN$ electrons adds $dN/2$ to each site, so $E_H+E_{xc}$ changes by $2\cdot v_s\,dN/2=v_s\,dN$. Below $N=2$ the added charge enters the bonding orbital and $T_s$ changes by $-t\,dN$. Above $N=2$ that orbital is full, the charge enters the antibonding orbital, and $T_s$ changes by $+t\,dN$. Therefore

$$\mu_-=-t+v_s^-,\qquad \mu_+=+t+v_s^+.$$

Subtracting the first equation from the second gives

$$v_s^+-v_s^-=(\mu_+-\mu_-)-2t=E_g-2t.$$

The Hartree potential $Un_i$ is continuous at $n_i=1$, so the entire jump belongs to $v_{xc}$:

$$\boxed{\Delta_{xc}=v_{xc}^+-v_{xc}^-=\sqrt{U^2+16t^2}-4t}$$

This is the answer to your last question. The kink in the total energy has two parts. One is the kink in $T_s$, of size $2t$, which is the orbital gap. The other is the kink in $E_{xc}$, which appears as a sudden uniform shift of the exchange-correlation potential. An approximate $E_{xc}$ that is a smooth function of $n_1$ and $n_2$ at this point has no such jump.

**Numbers**

Take the round model values $t=1$ eV and $U=6$ eV. Results are rounded to three decimals, so differences of rounded values can be off by one in the last digit.

- The root is $R=\sqrt{36+16}=7.211$ eV.
- The energies are $E(1)=-1$ eV, $E(2)=(6-7.211)/2=-0.606$ eV and $E(3)=6-1=5$ eV.
- The ionic weight is $w=\frac12(1-6/7.211)=0.084$.
- The fundamental gap is $E_g=7.211-2=5.211$ eV.
- The Kohn-Sham gap is 2 eV, so $\Delta_{xc}=5.211-2=3.211$ eV, or 61.6 % of the fundamental gap.

For comparison, the lowest excitation at fixed $N=2$ leads to the triplet at energy 0 and costs 0.606 eV, far less than the fundamental gap.

The potentials show the jump directly. The slopes are $\mu_-=0.394$ eV and $\mu_+=5.606$ eV, so $v_s^-=0.394+1=1.394$ eV and $v_s^+=5.606-1=4.606$ eV. Subtracting $v_H=6$ eV gives $v_{xc}^-=-4.606$ eV and $v_{xc}^+=-1.394$ eV. The same two values come out if $E_{xc}(n_1,n_2)$ is constructed numerically from its definition and differentiated with respect to $n_1$ on either side of $n_1=1$, at fixed $n_2=1$. That construction mixes the same ground states with one, two and three electrons, so it confirms the splitting into $T_s$, $E_H$ and $E_{xc}$; it does not determine the gap independently.

**Weak and strong interaction**

For $t=1$ eV the dependence on $U$ is as follows.

| $U$ (eV) | $E_g$ (eV) | $\Delta_{xc}$ (eV) | $\Delta_{xc}/E_g$ |
|---:|---:|---:|---:|
| 0 | 2.00 | 0.00 | 0 % |
| 1 | 2.12 | 0.12 | 5.8 % |
| 4 | 3.66 | 1.66 | 45.3 % |
| 10 | 8.77 | 6.77 | 77.2 % |
| 20 | 18.40 | 16.40 | 89.1 % |

For $U\ll t$, expand the root:

$$R=4t\sqrt{1+\frac{U^2}{16t^2}}\approx4t+\frac{U^2}{8t}\quad\Rightarrow\quad\Delta_{xc}\approx\frac{U^2}{8t}.$$

There is no term linear in $U$. To first order the interaction raises $E(2)$ by $U/2$ and $E(3)$ by $U$, and these cancel in $E(1)+E(3)-2E(2)$.

For $U\gg t$, take $U$ out of the root instead:

$$R=U\sqrt{1+\frac{16t^2}{U^2}}\approx U+\frac{8t^2}{U}\quad\Rightarrow\quad\Delta_{xc}\approx U-4t+\frac{8t^2}{U}.$$

A third electron must share a site with another at any $U$. For $U\gg t$ the two-electron ground state has almost no double occupation, so the added electron raises the interaction energy by nearly the full $U$, and the fundamental gap grows like $U$. The Kohn-Sham gap stays at $2t$, so the discontinuity supplies most of the fundamental gap. The orbital gap is small here even though the Kohn-Sham potential is exact: it is the correct gap of the noninteracting system, which is not the fundamental gap of the interacting one.

## Values computed for the example and the checks

```
hopping t = 1.0000 eV
repulsion U = 6.0000 eV
sqrt(U^2 + 16 t^2) = 7.2111 eV
singlet coupling = -2.0000 eV
E(1) = -1.0000 eV
E(2) = -0.6056 eV
E(3) = 5.0000 eV
ionic weight in ground state = 0.0840
slope below N=2, E(2)-E(1) = 0.3944 eV
slope above N=2, E(3)-E(2) = 5.6056 eV
fundamental gap = 5.2111 eV
Kohn-Sham gap = 2.0000 eV
derivative discontinuity = 3.2111 eV
share of gap from discontinuity = 61.6 %
KS potential below N=2 = 1.3944 eV
KS potential above N=2 = 4.6056 eV
Hartree potential at N=2 = 6.0000 eV
v_xc below, from E_xc derivative = -4.6056 eV
v_xc above, from E_xc derivative = -1.3944 eV
jump of v_xc, from E_xc = 3.2111 eV
Table for t = 1 eV: U, gap, discontinuity (eV), share (%)
  0.0    2.0000    0.0000    0.0
  1.0    2.1231    0.1231    5.8
  2.0    2.4721    0.4721   19.1
  4.0    3.6569    1.6569   45.3
  6.0    5.2111    3.2111   61.6
 10.0    8.7703    6.7703   77.2
 20.0   18.3961   16.3961   89.1
weak case U = 0.1 eV: jump = 0.001250 eV
  U^2/(8t) = 0.001250 eV
strong case U = 100.0 eV: jump = 96.07997 eV
  U-4t+8t^2/U = 96.08000 eV
```
